# Does a linewidth-matching slope below one mean tool scale error?: verification in Python

```python
"""
Result under test: when a tool reading y = offset + slope*t + tool noise is
fitted by ordinary least squares against a reference x = t + reference noise,
the fitted slope is slope * S/(S+U).
t: true mean linewidth of a site; S: variance of t over the sites;
U: variance of the reference noise; E: variance of the tool noise.
The noises have zero mean and are uncorrelated with t and with each other.
Lengths are in nm, variances in nm^2.
"""
import math
import numpy as np
from scipy.signal import lfilter

rng = np.random.default_rng(20)

# ---------- inputs of the example (round model parameters) ----------
mean_width, site_sd = 24.0, 1.5
rough_sd, corr_len = 1.0, 20.0
lamella, box = 50.0, 1000.0
ref_read_sd, tool_read_sd = 0.3, 0.1
slope, offset = 1.0, 2.0
n_sites, pitch = 30, 48.0


def segment_variance(length):
    """Variance of the mean width over a segment, exponential correlation."""
    r = corr_len / length
    return rough_sd**2 * 2 * r * (1 - r * (1 - math.exp(-1 / r)))


def double_mean(start1, len1, n1, start2, len2, n2):
    """Covariance of two segment means, from the definition (double sum)."""
    p = start1 + (np.arange(n1) + 0.5) * len1 / n1
    q = start2 + (np.arange(n2) + 0.5) * len2 / n2
    return rough_sd**2 * np.exp(-abs(p[:, None] - q) / corr_len).mean()


def best_line(x, y, w):
    """Intercept and slope minimising the weighted mean squared residual."""
    r = np.sqrt(w)
    design = np.column_stack([r, r * x])
    return np.linalg.lstsq(design, r * y, rcond=None)[0]


# quadrature nodes: uniform true widths, two independent normal noises
zl, wl = np.polynomial.legendre.leggauss(12)
zh, wh = np.polynomial.hermite_e.hermegauss(6)
Z, H1, H2 = [g.ravel() for g in np.meshgrid(zl * math.sqrt(3), zh, zh)]
W = np.prod([g.ravel() for g in np.meshgrid(wl, wh, wh)], axis=0)
W = W / W.sum()


def population(S, U, E, b=1.0, gain=1.0, shared=0.0, hetero=0.0):
    """Reference and tool readings on the quadrature nodes."""
    t = mean_width + math.sqrt(S) * Z
    x = gain * t + math.sqrt(U) * (1 + hetero * Z) * H1
    part = shared / math.sqrt(U) if U > 0 else 0.0
    y = offset + b * t + part * H1 + math.sqrt(E - part**2) * H2
    return x, y


def fitted(*args, **kwargs):
    x, y = population(*args, **kwargs)
    return best_line(x, y, W)


# ---------- noise from line roughness ----------
U_rough, E_rough = segment_variance(lamella), segment_variance(box)
assert abs(double_mean(0, lamella, 400, 0, lamella, 400) / U_rough - 1) < 1e-3
assert abs(double_mean(0, box, 1000, 0, box, 1000) / E_rough - 1) < 1e-3
S = site_sd**2
U = U_rough + ref_read_sd**2
E = E_rough + tool_read_sd**2
L = S / (S + U)

# ---------- large-sample slope and intercept ----------
for b in (1.0, 0.95, 1.1):
    A_fit, B_fit = fitted(S, U, E, b=b)
    assert abs(B_fit - b * L) < 1e-9
    assert abs(A_fit - (offset + b * (1 - L) * mean_width)) < 1e-7
A_fit, B_fit = fitted(S, U, E)
# tool noise alone does not attenuate
assert abs(fitted(S, 0.0, 9 * E)[1] - 1) < 1e-9
# width-dependent reference noise: only its average variance enters
h = 0.4
assert abs(fitted(S, U, E, hetero=h)[1] - S / (S + U * (1 + h**2))) < 1e-9
# set value as x, truth scattering about it: no attenuation
x_set = mean_width + site_sd * Z
y_set = offset + slope * (x_set + math.sqrt(U) * H1) + math.sqrt(E) * H2
B_set = best_line(x_set, y_set, W)[1]
assert abs(B_set - slope) < 1e-9

# ---------- two causes, same means and covariances ----------
R = E + slope**2 * S * (1 - L)
x1, y1 = population(S, U, E)
x2, y2 = population(S + U, 0.0, R, b=slope * L)
y2 = y2 + slope * (1 - L) * mean_width
assert np.allclose(np.cov(x1, y1, aweights=W), np.cov(x2, y2, aweights=W))
assert abs(W @ (x1 - x2)) < 1e-9 and abs(W @ (y1 - y2)) < 1e-9
r_squared = np.cov(x1, y1, aweights=W)
r_squared = r_squared[0, 1]**2 / (r_squared[0, 0] * r_squared[1, 1])

# ---------- reverse regression ----------
upper = 1 / best_line(y1, x1, W)[1]
assert abs(upper - (slope + E / (slope * S))) < 1e-9

# ---------- repeated experiments with few sites ----------
def sample_cov(p, q):
    p = p - p.mean(axis=-1, keepdims=True)
    q = q - q.mean(axis=-1, keepdims=True)
    return (p * q).sum(axis=-1) / (p.shape[-1] - 1)


def experiment(t):
    xa = t + math.sqrt(U) * rng.standard_normal(t.shape)
    xb = t + math.sqrt(U) * rng.standard_normal(t.shape)
    y = offset + slope * t + math.sqrt(E) * rng.standard_normal(t.shape)
    return xa, xb, y


reps = 40000
t = mean_width + site_sd * rng.standard_normal((reps, n_sites))
xa, xb, y = experiment(t)
b_ols = sample_cov(xa, y) / sample_cov(xa, xa)
b_known = sample_cov(xa, y) / (sample_cov(xa, xa) - U)
b_second = sample_cov(xb, y) / sample_cov(xb, xa)
slope_se = math.sqrt(R / ((n_sites - 3) * (S + U)))
assert abs(b_ols.mean() - slope * L) < 5 * slope_se / math.sqrt(reps)
assert abs(b_ols.std() / slope_se - 1) < 0.02
q_known = np.percentile(b_known, [16, 50, 84])
q_second = np.percentile(b_second, [16, 50, 84])
assert abs(q_known[1] - slope) < 0.03 and abs(q_second[1] - slope) < 0.03

# many sites: both corrected slopes approach the true slope
t = mean_width + site_sd * rng.standard_normal(400000)
xa, xb, y = experiment(t)
assert abs(sample_cov(xa, y) / (sample_cov(xa, xa) - U) - slope) < 0.01
assert abs(sample_cov(xb, y) / sample_cov(xb, xa) - slope) < 0.01
# averaging two cuts halves the noise variance
x_avg = (xa + xb) / 2
b_two = sample_cov(x_avg, y) / sample_cov(x_avg, x_avg)
assert abs(b_two - S / (S + U / 2)) < 0.005

# fixed, equally spaced true widths
def ladder_slope(n, repeats):
    z = np.arange(n) - (n - 1) / 2
    widths = mean_width + site_sd * z / z.std(ddof=1)
    xa, _, y = experiment(np.tile(widths, (repeats, 1)))
    return (sample_cov(xa, y) / sample_cov(xa, xa)).mean()


b_ladder = ladder_slope(n_sites, reps)
assert abs(b_ladder - L) < 0.02
assert abs(ladder_slope(3000, 400) - L) < 0.003

# ---------- rough lines simulated from edge to fit ----------
lines, step = 20000, 5.0
rho = math.exp(-step / corr_len)
kick = rng.standard_normal((lines, 320)) * rough_sd * math.sqrt(1 - rho**2)
kick[:, 0] /= math.sqrt(1 - rho**2)
profile = lfilter([1.0], [1.0, -rho], kick, axis=1)
t = mean_width + site_sd * rng.standard_normal(lines)
n_box, n_lam = int(box / step), int(lamella / step)
y = offset + t + profile[:, :n_box].mean(axis=1)
y = y + tool_read_sd * rng.standard_normal(lines)
x = t + profile[:, 260:260 + n_lam].mean(axis=1)
x = x + ref_read_sd * rng.standard_normal(lines)
b_lines = sample_cov(x, y) / sample_cov(x, x)
assert abs(b_lines - L) < 0.012   # about four standard errors

# ---------- cures ----------
loss = 0.02
cuts = math.ceil(U / S * (1 - loss) / loss)
b_cuts = fitted(S, U / cuts, E)[1]
assert b_cuts >= 1 - loss > fitted(S, U / (cuts - 1), E)[1]
wide_sd = 10.0
b_wide = fitted(wide_sd**2, U, E)[1]
b_wide_scale = fitted(wide_sd**2, 0.0, E, b=L)[1]
assert abs(b_wide - wide_sd**2 / (wide_sd**2 + U)) < 1e-9
assert abs(b_wide_scale - L) < 1e-9

# ---------- neglected effects ----------
C = 2 * corr_len * rough_sd**2 / box
C_sum = double_mean((box - lamella) / 2, lamella, 200, 0, box, 2000)
assert abs(C_sum / C - 1) < 1e-3
b_overlap = fitted(S, U, E, shared=C)[1]
assert abs(b_overlap - (S + C) / (S + U)) < 1e-9
g = 1.01
b_gain = fitted(S, U, E, gain=g)[1]
assert abs(b_gain - g * S / (g**2 * S + U)) < 1e-9
b_bias = fitted(S, U, E, b=1.05)[1]

# ---------- output ----------
change = 3.0
print(f"mean true width: {mean_width:.1f} nm")
print(f"site spread (sd): {site_sd:.2f} nm")
print(f"true variance S: {S:.3f} nm^2")
print(f"roughness (one sigma): {rough_sd:.2f} nm")
print(f"correlation length: {corr_len:.0f} nm")
print(f"lamella thickness: {lamella:.0f} nm")
print(f"scan box length: {box:.0f} nm")
print(f"reference reading noise (sd): {ref_read_sd:.2f} nm")
print(f"tool reading noise (sd): {tool_read_sd:.2f} nm")
print(f"true tool slope: {slope:.2f}, offset: {offset:.1f} nm")
print(f"roughness variance in lamella: {U_rough:.4f} nm^2")
print(f"roughness variance in box: {E_rough:.4f} nm^2")
print(f"reference noise U: {U:.4f} nm^2, sd {math.sqrt(U):.3f} nm")
print(f"tool noise E: {E:.4f} nm^2, sd {math.sqrt(E):.3f} nm")
print(f"total reference variance S+U: {S + U:.4f} nm^2")
print(f"attenuation L = S/(S+U): {L:.4f}")
print(f"fitted slope, quadrature: {B_fit:.4f}")
print(f"fitted intercept, quadrature: {A_fit:.3f} nm")
print(f"fitted slope, simulated rough lines: {b_lines:.4f}")
print(f"simulated rough lines: {lines}")
print(f"squared correlation of x and y: {r_squared:.3f}")
print(f"residual variance R: {R:.4f} nm^2")
print(f"sites per experiment: {n_sites}, repeats: {reps}")
print(f"mean slope over repeats: {b_ols.mean():.4f}")
print(f"slope spread, simulated: {b_ols.std():.4f}")
print(f"slope spread, formula: {slope_se:.4f}")
print(f"share of slopes below one: {100 * (b_ols < 1).mean():.1f} %")
print(f"large-sample upper bound from reverse fit: {upper:.4f}")
print("corrected slope, 16/50/84 percentiles:")
print("  U known:    " + " ".join(f"{v:.3f}" for v in q_known))
print("  second cut: " + " ".join(f"{v:.3f}" for v in q_second))
print(f"slope with two cuts averaged: {b_two:.4f}")
print(f"cuts for slope loss within {100 * loss:.0f} %: {cuts}")
print(f"slope with that many cuts: {b_cuts:.4f}")
print(f"wide set, site spread: {wide_sd:.0f} nm")
print(f"wide set, slope with noisy reference: {b_wide:.4f}")
print(f"wide set, slope if scale error: {b_wide_scale:.4f}")
print(f"true pitch: {pitch:.1f} nm")
print(f"pitch reading if scale error: {pitch * L:.2f} nm")
print(f"true width change: {change:.1f} nm")
print(f"change after false correction: {change / L:.2f} nm")
print(f"slope when x is a set value: {B_set:.4f}")
print("neglected effects, fitted slope:")
print(f"  shared covariance C: {C:.4f} nm^2")
print(f"  lamella inside scan box: {b_overlap:.4f}")
print(f"  reference gain {g:.2f}: {b_gain:.4f}")
print(f"  tool bias 0.05 nm per nm: {b_bias:.4f}")
print(f"  fixed equal steps, {n_sites} sites: {b_ladder:.4f}")
print("tests ok")
```

Running it gives:

```
mean true width: 24.0 nm
site spread (sd): 1.50 nm
true variance S: 2.250 nm^2
roughness (one sigma): 1.00 nm
correlation length: 20 nm
lamella thickness: 50 nm
scan box length: 1000 nm
reference reading noise (sd): 0.30 nm
tool reading noise (sd): 0.10 nm
true tool slope: 1.00, offset: 2.0 nm
roughness variance in lamella: 0.5063 nm^2
roughness variance in box: 0.0392 nm^2
reference noise U: 0.5963 nm^2, sd 0.772 nm
tool noise E: 0.0492 nm^2, sd 0.222 nm
total reference variance S+U: 2.8463 nm^2
attenuation L = S/(S+U): 0.7905
fitted slope, quadrature: 0.7905
fitted intercept, quadrature: 7.028 nm
fitted slope, simulated rough lines: 0.7895
simulated rough lines: 20000
squared correlation of x and y: 0.774
residual variance R: 0.5206 nm^2
sites per experiment: 30, repeats: 40000
mean slope over repeats: 0.7911
slope spread, simulated: 0.0820
slope spread, formula: 0.0823
share of slopes below one: 99.3 %
large-sample upper bound from reverse fit: 1.0219
corrected slope, 16/50/84 percentiles:
  U known:    0.897 1.011 1.156
  second cut: 0.898 1.001 1.129
slope with two cuts averaged: 0.8830
cuts for slope loss within 2 %: 13
slope with that many cuts: 0.9800
wide set, site spread: 10 nm
wide set, slope with noisy reference: 0.9941
wide set, slope if scale error: 0.7905
true pitch: 48.0 nm
pitch reading if scale error: 37.94 nm
true width change: 3.0 nm
change after false correction: 3.80 nm
slope when x is a set value: 1.0000
neglected effects, fitted slope:
  shared covariance C: 0.0400 nm^2
  lamella inside scan box: 0.8046
  reference gain 1.01: 0.7859
  tool bias 0.05 nm per nm: 0.8300
  fixed equal steps, 30 sites: 0.7993
tests ok
```
